# Internal photoemission thresholds: full Fowler fit versus square-root extrapolation: test program

```python
# Internal photoemission from a metal into n-type germanium (111).
# Result under test: h nu Y = C (kT)^2 F(x), x = (h nu - Phi)/kT,
# F(x) = integral_0^inf ln(1+exp(x-y)) dy, C = (mt/m)/(4(EF+Phi)).
# For noiseless data that obey this law, a straight line through
# sqrt(h nu Y) gives a threshold that is too low; a fit with the full F
# does not. Y: electrons per absorbed photon;
# Phi: barrier top above the Fermi level; EF: metal band depth;
# mt, ml: transverse and longitudinal L-valley masses (units of m).
# Energies are in eV unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import spence, expit

q, hbar, me = sc.e, sc.hbar, sc.m_e
T = 200.0
kT = sc.k * T / q
PHI, EF = 0.55, 5.0
mt, ml = 0.08, 1.6
photon = np.linspace(0.56, 0.66, 11)


def fowler(x):
    x = np.asarray(x, float)
    low = -spence(1 + np.exp(-np.abs(x)))
    return np.where(x > 0, np.pi**2 / 6 + x * x / 2 - low, low)


def softplus(x):
    return np.logaddexp(0, x)


def line_threshold(energy, ordinate, weight=None):
    slope, offset = np.polyfit(energy, ordinate, 1, w=weight)
    return -offset / slope


def centred_misfit(phi, energy, logw, kt):
    r = logw - np.log(fowler((energy - phi) / kt))
    return r - r.mean()


def fit_fowler(energy, w, kt):
    """Gauss-Newton fit of ln(h nu Y); returns Phi, C, iterations."""
    logw = np.log(w)
    phi = line_threshold(energy, np.sqrt(w))
    for count in range(1, 101):
        x = (energy - phi) / kt
        r = centred_misfit(phi, energy, logw, kt)
        L = softplus(x) / fowler(x)
        Lc = L - L.mean()
        step = -kt * (Lc @ r) / (Lc @ Lc)
        if abs(step) < 1e-10:
            amp = np.exp(np.mean(logw - np.log(fowler(x)))) / kt**2
            return phi, amp, count
        for _ in range(40):
            trial = centred_misfit(phi + step, energy, logw, kt)
            if trial @ trial <= (r @ r) * (1 + 1e-9) + 1e-24:
                break
            step /= 2
        phi += step
    raise RuntimeError("Fowler fit did not converge")


# --- Fowler function from its definitions
def fowler_quad(x):
    top = max(x, 0) + 45
    return quad(lambda y: softplus(x - y), 0, top, epsabs=1e-12,
                epsrel=1e-11, limit=200)[0]


for x in (-4.0, -0.7, 0.0, 1.3, 6.0, 15.0):
    other = quad(lambda y: y * expit(x - y), 0, max(x, 0) + 45,
                 epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    assert abs(fowler_quad(x) / fowler(x) - 1) < 1e-7
    assert abs(other / fowler(x) - 1) < 1e-7
    d = 1e-3
    slope = (fowler_quad(x + d) - fowler_quad(x - d)) / (2 * d)
    assert abs(slope / softplus(x) - 1) < 1e-5

# --- convexity of sqrt(F), log-concavity of F, sign of the line bias
xg = np.arange(-8, 30, 0.25)
Fg = np.array([fowler_quad(x) for x in xg])
assert np.all(np.diff(np.sqrt(Fg), 2) > 0)
assert np.all(np.diff(np.log(Fg), 2) < 0)
rng = np.random.default_rng(7)
for _ in range(300):
    xs = np.sort(rng.uniform(-3, 15, 8))
    wt = rng.uniform(0.1, 3, 8)
    assert line_threshold(xs, np.sqrt(fowler(xs)), wt) < 0


def tangent_bias(x):
    return x - 2 * fowler(x) / softplus(x)


for x in (0.0, 2.0, 6.0):
    d = 1e-3
    g = [np.sqrt(fowler_quad(x + s)) for s in (-d, 0, d)]
    assert abs(x - g[1] * 2 * d / (g[2] - g[0]) - tangent_bias(x)) < 1e-4
assert abs(tangent_bias(20.0) / (-np.pi**2 / 60) - 1) < 1e-4


def window_bias(u, kt):
    inv, mean, var = np.mean(1 / u), np.mean(u), np.var(u)
    return -np.pi**2 / 6 * kt**2 * (inv + mean * (mean * inv - 1) / var)


u_far = np.linspace(0.03, 0.11, 9)
kt20 = sc.k * 20 / q
far_exact = line_threshold(u_far, np.sqrt(fowler(u_far / kt20)))
far_formula = window_bias(u_far, kt20)
assert abs(far_exact / far_formula - 1) < 0.03

# zero-temperature tangent when sqrt(Y) is plotted without h nu
hv, d = 0.63, 1e-5
yz = [(hv + s - PHI) / np.sqrt(hv + s) for s in (-d, 0, d)]
cold_shift = hv - yz[1] * 2 * d / (yz[2] - yz[0]) - PHI
assert abs(cold_shift + (hv - PHI)**2 / (hv + PHI)) < 1e-7


# --- escape cone from momentum conservation, by counting directions
def cone(eta):
    return 0.5 * (1 - np.sqrt(1 - mt * eta / (EF + PHI + eta)))


eta0 = 0.05
cosines = (np.arange(2000000) + 0.5) / 2000000
K2 = 2 * me * (EF + PHI + eta0) * q / hbar**2
tangential = hbar**2 * K2 * (1 - cosines**2) / (2 * mt * me)
counted = 0.5 * np.mean(tangential < eta0 * q)
assert abs(counted / cone(eta0) - 1) < 5e-3

norm_quad = quad(lambda e: expit((0.6 - e) / kT) * expit(e / kT),
                 -0.8, 1.4, points=[0, 0.6], epsabs=1e-12)[0]
assert abs(norm_quad / (0.6 / (1 - np.exp(-0.6 / kT))) - 1) < 1e-8

gl_x, gl_w = np.polynomial.legendre.leggauss(200)


def full_yield(hv, escape):
    top = hv - PHI + 30 * kT
    eta = top * (gl_x + 1) / 2
    eps = PHI + eta
    occ = expit((hv - eps) / kT) * expit(eps / kT)
    total = hv / (1 - np.exp(-hv / kT))
    return top / 2 * np.sum(gl_w * occ * escape(eta)) / total


Y = np.array([full_yield(h, cone) for h in photon])
W = photon * Y
xdat = (photon - PHI) / kT
C_lead = mt / (4 * (EF + PHI))
assert np.max(np.abs(W / (C_lead * kT**2 * fowler(xdat)) - 1)) < 0.03

# --- the two ways of finding the threshold
phi_fit, C_fit, n_iter = fit_fowler(photon, W, kT)
assert abs(phi_fit - PHI) < 1e-3 and abs(C_fit / C_lead - 1) < 0.05
phi_sqrt = line_threshold(photon, np.sqrt(W))
phi_sqrtY = line_threshold(photon, np.sqrt(Y))
upper = photon > 0.605
phi_upper = line_threshold(photon[upper], np.sqrt(W[upper]))
assert phi_sqrt < phi_upper < PHI and phi_sqrtY < phi_sqrt
assert abs(phi_fit - PHI) < 0.1 * abs(phi_upper - PHI)

# --- noise
noise = 0.02
Lx = softplus(xdat) / fowler(xdat)
Lc = Lx - Lx.mean()
sd_formula = kT * noise / np.sqrt(Lc @ Lc)
fits, lines = [], []
for trial in range(1000):
    Wn = W * (1 + noise * rng.standard_normal(len(W)))
    fits.append(fit_fowler(photon, Wn, kT)[0])
    lines.append(line_threshold(photon, np.sqrt(Wn)))
    if trial == 0:
        brute = minimize_scalar(
            lambda p: np.sum(centred_misfit(p, photon, np.log(Wn), kT)**2),
            bounds=(0.5, 0.6), method="bounded", options={"xatol": 1e-10})
        assert abs(brute.x - fits[0]) < 1e-6
assert abs(np.std(fits) / sd_formula - 1) < 0.12


# --- neglected effects, each as a shift of the fitted threshold in meV
def shift(w):
    return 1e3 * (fit_fowler(photon, w, kT)[0] - PHI)


F0 = fowler(xdat)
# inclined L valleys: mass tensor with axis at arccos(1/3) to the normal
axis = np.array([np.sqrt(8) / 3, 0, 1 / 3])
mass = mt * np.eye(3) + (ml - mt) * np.outer(axis, axis)
inv_mass = np.linalg.inv(mass)
kt_try = np.array([0.7, -0.4])
lowest = minimize_scalar(lambda z: 0.5 * np.r_[kt_try, z] @ inv_mass
                         @ np.r_[kt_try, z]).fun
block = 0.5 * kt_try @ np.linalg.inv(mass[:2, :2]) @ kt_try
assert abs(lowest / block - 1) < 1e-6
lattice = 0.566e-9
k_side = np.sqrt(3) * np.pi / lattice * np.sqrt(8) / 3
s_x, s_w = np.polynomial.legendre.leggauss(12)
rho = np.sqrt((s_x + 1) / 2)[None, :, None]
ang = (2 * np.pi * (np.arange(48) + 0.5) / 48)[None, None, :]


def inclined(eta):
    eta = np.atleast_1d(eta)[:, None, None]
    k2 = 2 * me * q * (EF + PHI + eta) / hbar**2
    ax = np.sqrt(2 * me * mass[0, 0] * q * eta) / hbar
    ay = np.sqrt(2 * me * mass[1, 1] * q * eta) / hbar
    kz2 = k2 - (k_side + ax * rho * np.cos(ang))**2 \
        - (ay * rho * np.sin(ang))**2
    val = np.where(kz2 > 0, 1 / np.sqrt(np.where(kz2 > 0, kz2, 1)), 0)
    mean = np.sum(val * s_w[None, :, None] / 2, axis=(1, 2)) / 48
    area = np.pi * (ax * ay)[:, 0, 0]
    return 3 * area * mean / (4 * np.pi * np.sqrt(k2[:, 0, 0]))


e1 = 1e-3
k2 = 2 * me * q * (EF + PHI + e1) / hbar**2
lead = 3 * np.sqrt(mass[0, 0] * mass[1, 1]) * e1 / (
    4 * (EF + PHI + e1) * np.sqrt(1 - k_side**2 / k2))
assert abs(inclined(e1)[0] / lead - 1) < 0.02
W_all = W + photon * np.array([full_yield(h, inclined) for h in photon])
gain = W_all[5] / W[5]
shift_valleys = shift(W_all)

# Gamma valley: second threshold, lighter mass
gam_off, gam_mass = 0.14, 0.04
extra = gam_mass / mt * fowler(xdat - gam_off / kT) / F0
shift_gamma = shift(F0 * (1 + extra))
rho_log = np.log(1 + extra)
linear = -1e3 * kT * (Lc @ rho_log) / (Lc @ Lc)
assert abs(shift_gamma / linear - 1) < 0.1

# image force in a uniform field
field, eps_s = 3e6, 16 * sc.epsilon_0
image = q / (16 * np.pi * eps_s)
z_top = np.sqrt(image / field)
lowering = np.sqrt(q * field / (4 * np.pi * eps_s))


def barrier(z_nm):
    return -field * z_nm * 1e-9 - image / (z_nm * 1e-9)


peak = minimize_scalar(lambda z: -barrier(z), bounds=(0.2, 20),
                       method="bounded", options={"xatol": 1e-9})
assert abs(peak.fun / lowering - 1) < 1e-6
assert abs(peak.x / (z_top * 1e9) - 1) < 1e-3
curvature = 2 * field / z_top
zt, d = z_top * 1e9, 0.01
numeric = -(barrier(zt + d) - 2 * barrier(zt) + barrier(zt - d)) / d**2
assert abs(numeric * 1e18 / curvature - 1) < 1e-3


# tunnelling through the top: transmission 1/(1+exp(-E/width))
def top_width(m_normal):
    return hbar * np.sqrt(q * curvature / (m_normal * me)) / (2 * np.pi * q)


def tunnel_shift(width):
    w = width / kT
    y = np.linspace(-30 * w - 1, 50, 20001)
    vals = expit(y / w) * softplus(xdat[:, None] - y)
    return shift(np.sum((vals[:, 1:] + vals[:, :-1]) / 2, axis=1)
                 * (y[1] - y[0]))


m_light = 1 / inv_mass[2, 2]
w_light, w_heavy = top_width(m_light), top_width(ml)
dd = w_light / (field * z_top)
half = np.sqrt((2 + dd)**2 - 4) / 2
ends = (1 + dd / 2 - half, 1 + dd / 2 + half)
act = quad(lambda s: np.sqrt(max(2 + dd - s - 1 / s, 0)), *ends)[0]
exponent = 2 * z_top * np.sqrt(2 * m_light * me * q * field * z_top) \
    / hbar * act
assert abs(exponent - 1) < 0.15     # parabolic top gives exactly 1
shift_light, shift_heavy = tunnel_shift(w_light), tunnel_shift(w_heavy)

# Gaussian spread of barrier heights, and a thermometer error
spread = 0.02
hx, hw = np.polynomial.hermite_e.hermegauss(20)
W_spread = fowler(xdat[:, None] - spread * hx / kT) @ hw / hw.sum()
shift_spread = shift(W_spread)
kT_hot = sc.k * (T + 5) / q
shift_hot = shift(kT_hot**2 * fowler((photon - PHI) / kT_hot))

# --- printed numbers
print(f"temperature {T:.0f} K, kT = {1e3*kT:.3f} meV")
print(f"rough inputs: Phi {PHI} eV, EF {EF} eV, mt {mt} m, ml {ml} m")
print(f"leading amplitude C = {C_lead:.5e} 1/eV")
print("photon eV |   x    |  F(x)   | yield per absorbed photon")
for h, x, f, y in zip(photon, xdat, F0, Y):
    print(f"  {h:.2f}    | {x:6.3f} | {f:7.4f} | {y:.4e}")
print(f"Fowler fit: Phi = {phi_fit:.5f} eV in {n_iter} iterations")
print(f"Fowler fit: error {1e3*(phi_fit-PHI):.3f} meV (cone curvature)")
print(f"Fowler fit: amplitude C = {C_fit:.5e} 1/eV")
print(f"sqrt(h nu Y) line, all points: Phi = {phi_sqrt:.5f} eV")
print(f"  its bias {1e3*(phi_sqrt-PHI):.2f} meV")
print(f"sqrt(h nu Y) line, {upper.sum()} upper points: {phi_upper:.5f} eV")
print(f"  its bias {1e3*(phi_upper-PHI):.2f} meV")
print(f"sqrt(Y) line, all points: Phi = {phi_sqrtY:.5f} eV")
print(f"  its bias {1e3*(phi_sqrtY-PHI):.2f} meV")
print(f"T=0 tangent of sqrt(Y) at {hv} eV: shift {1e3*cold_shift:.2f} meV")
for x in (0.0, 2.0, 4.0, 6.0, 10.0):
    print(f"tangent bias at x={x:4.1f}: {tangent_bias(x):.4f} kT")
for temp in (100, 150, 200):
    kt = sc.k * temp / q
    b = line_threshold(photon, np.sqrt(fowler((photon - PHI) / kt))) - PHI
    print(f"same window, pure Fowler law, {temp} K: bias {1e3*b:.2f} meV")
print(f"20 K, u = 0.03-0.11 eV: line bias {1e3*far_exact:.4f} meV, "
      f"formula {1e3*far_formula:.4f} meV")
# pure Fowler law only: with the full escape cone the tangent bias at
# 200 K never comes near 1 meV
need = np.pi**2 * kT**2 / (3 * 1e-3)
print(f"pure Fowler law, not full cone: h nu - Phi for 1 meV tangent bias at {T:.0f} K: {need:.3f} eV")
print(f"noise {100*noise:.0f}%: Fowler mean {np.mean(fits):.5f} eV, "
      f"sd {1e3*np.std(fits):.3f} meV")
print(f"  sd from formula {1e3*sd_formula:.3f} meV")
print(f"  sqrt line mean {np.mean(lines):.5f} eV, "
      f"sd {1e3*np.std(lines):.3f} meV")
print("neglected effects (shift of Fowler-fitted threshold):")
print(f"inclined L valleys, one ellipse each: yield x {gain:.2f} at {photon[5]:.2f} eV, "
      f"shift {shift_valleys:.2f} meV")
print(f"Gamma valley {gam_off} eV higher, mass {gam_mass} m: "
      f"{shift_gamma:.3f} meV (linear formula {linear:.3f})")
print(f"image force at {field*1e-8:.2f} MV/cm, permittivity 16: lowering "
      f"{1e3*lowering:.2f} meV, top at {zt:.2f} nm")
print(f"parabolic-top tunnelling, normal mass {m_light:.4f} m: width "
      f"{1e3*w_light:.2f} meV, shift {shift_light:.2f} meV")
print(f"parabolic-top tunnelling, normal mass {ml} m: width {1e3*w_heavy:.2f} meV, "
      f"shift {shift_heavy:.2f} meV")
print(f"WKB exponent one width below top: {exponent:.3f} (parabola 1)")
print(f"barrier spread {1e3*spread:.0f} meV: shift {shift_spread:.2f} meV")
print(f"sample 5 K warmer than assumed: shift {shift_hot:.2f} meV")
print("done: every assertion held")
```

Output:

```
temperature 200 K, kT = 17.235 meV
rough inputs: Phi 0.55 eV, EF 5.0 eV, mt 0.08 m, ml 1.6 m
leading amplitude C = 3.60360e-03 1/eV
photon eV |   x    |  F(x)   | yield per absorbed photon
  0.56    |  0.580 |  1.3169 | 2.4997e-06
  0.57    |  1.160 |  2.0265 | 3.7776e-06
  0.58    |  1.741 |  2.9917 | 5.4776e-06
  0.59    |  2.321 |  4.2424 | 7.6311e-06
  0.60    |  2.901 |  5.7990 | 1.0250e-05
  0.61    |  3.481 |  7.6743 | 1.3332e-05
  0.62    |  4.062 |  9.8760 | 1.6865e-05
  0.63    |  4.642 | 12.4085 | 2.0835e-05
  0.64    |  5.222 | 15.2744 | 2.5222e-05
  0.65    |  5.802 | 18.4750 | 3.0009e-05
  0.66    |  6.382 | 22.0113 | 3.5176e-05
Fowler fit: Phi = 0.54973 eV in 5 iterations
Fowler fit: error -0.266 meV (cone curvature)
Fowler fit: amplitude C = 3.53956e-03 1/eV
sqrt(h nu Y) line, all points: Phi = 0.53087 eV
  its bias -19.13 meV
sqrt(h nu Y) line, 6 upper points: 0.53778 eV
  its bias -12.22 meV
sqrt(Y) line, all points: Phi = 0.52622 eV
  its bias -23.78 meV
T=0 tangent of sqrt(Y) at 0.63 eV: shift -5.42 meV
tangent bias at x= 0.0: -2.3731 kT
tangent bias at x= 2.0: -1.3042 kT
tangent bias at x= 4.0: -0.7916 kT
tangent bias at x= 6.0: -0.5448 kT
tangent bias at x=10.0: -0.3289 kT
same window, pure Fowler law, 100 K: bias -6.23 meV
same window, pure Fowler law, 150 K: bias -12.07 meV
same window, pure Fowler law, 200 K: bias -18.91 meV
20 K, u = 0.03-0.11 eV: line bias -0.1758 meV, formula -0.1759 meV
pure Fowler law, not full cone: h nu - Phi for 1 meV tangent bias at 200 K: 0.977 eV
noise 2%: Fowler mean 0.54974 eV, sd 0.654 meV
  sd from formula 0.662 meV
  sqrt line mean 0.53087 eV, sd 0.555 meV
neglected effects (shift of Fowler-fitted threshold):
inclined L valleys, one ellipse each: yield x 20.51 at 0.61 eV, shift 0.15 meV
Gamma valley 0.14 eV higher, mass 0.04 m: 0.097 meV (linear formula 0.097)
image force at 0.03 MV/cm, permittivity 16: lowering 16.43 meV, top at 2.74 nm
parabolic-top tunnelling, normal mass 0.0894 m: width 6.88 meV, shift -3.68 meV
parabolic-top tunnelling, normal mass 1.6 m: width 1.63 meV, shift -0.22 meV
WKB exponent one width below top: 1.075 (parabola 1)
barrier spread 20 meV: shift -8.88 meV
sample 5 K warmer than assumed: shift -1.17 meV
done: every assertion held
```
